# Impurity thermopower of a Lorentzian virtual bound state: a numerical check

```python
"""Impurity thermopower of a d-wave Lorentzian virtual bound state.

Result under test, with x = E_d - E_F and L = pi^2 kB^2 T / (3 e):
    S = 2 L x / (x^2 + D^2) - 2 L / E_F
E_d: level energy, D: half-width at half maximum, E_F: Fermi energy.
The phase shift obeys cot(delta) = (E_d - E) / D.  The first term of S
changes sign at x = 0 and has its extrema at x = +D and x = -D.
Energies are in eV, other quantities in SI units unless a name says so.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

HBAR, MASS, CHARGE = const.hbar, const.m_e, const.e
KB = const.k / const.e                      # eV/K

# Rough inputs for a 3d impurity in aluminium
lattice = 0.405e-9                          # m, fcc cube edge
valence = 3
width = 1.0                                 # eV, half-width D
concentration = 0.01                        # atomic fraction
temperature = 300.0                         # K
rho_phonon = 2.7e-8                         # ohm m
p_phase = 0.2                               # rad, chosen background phase
exchange = 0.5                              # eV, chosen half-splitting

atom_density = 4 / lattice**3
electron_density = valence * atom_density
impurity_density = concentration * atom_density
k_fermi = (3 * np.pi**2 * electron_density) ** (1 / 3)
e_fermi = (HBAR * k_fermi) ** 2 / (2 * MASS) / CHARGE
L = np.pi**2 / 3 * KB**2 * temperature      # V eV / K

# ---- Phase shift and occupation from a level in a discrete band ----
# Energies here are in units of D; band levels are multiples of spacing.
half_band, n_band, level = 60.0, 1201, 0.03
spacing = 2 * half_band / (n_band - 1)
matrix = np.zeros((n_band + 1, n_band + 1))
matrix[0, 0] = level
matrix[np.arange(1, n_band + 1), np.arange(1, n_band + 1)] = np.linspace(
    -half_band, half_band, n_band)
matrix[0, 1:] = matrix[1:, 0] = np.sqrt(spacing / np.pi)
energies, vectors = np.linalg.eigh(matrix)
near = np.abs(energies - level) < 4
box_phase = np.pi * np.mod(-energies[near] / spacing, 1.0)
law_phase = np.arctan2(1.0, level - energies[near])
phase_error = np.max(np.abs(box_phase - law_phase))
assert phase_error < 0.01                   # finite band width
filled = np.cumsum(vectors[0] ** 2)[:-1]
middle = (energies[1:] + energies[:-1]) / 2
window = np.abs(middle - level) < 4
law_filled = np.arctan2(1.0, level - middle[window]) / np.pi
filling_error = np.max(np.abs(filled[window] - law_filled))
assert filling_error < 0.01                 # cut-off Lorentzian tails

# ---- Transport cross-section by angular quadrature ----
cosines, weights = np.polynomial.legendre.leggauss(20)
legendre = [np.ones_like(cosines), cosines, (3 * cosines**2 - 1) / 2]


def cross_section(k, phases):
    """Integral of |f|^2 (1 - cos theta) over solid angle."""
    k = np.atleast_1d(k)
    amplitude = np.zeros((k.size, cosines.size), dtype=complex)
    for l, phase in enumerate(phases):
        phase = np.broadcast_to(phase, k.shape)
        wave = (2 * l + 1) * np.exp(1j * phase) * np.sin(phase) / k
        amplitude += wave[:, None] * legendre[l][None, :]
    return 2 * np.pi * (np.abs(amplitude) ** 2 * (1 - cosines)) @ weights


assert np.isclose(cross_section(1.7, [0, 0, 0.8])[0],
                  20 * np.pi * np.sin(0.8) ** 2 / 1.7**2, rtol=1e-12)
trial = [0.3, -0.4, 1.1, 0.0]
wave_sum = sum((l + 1) * np.sin(trial[l] - trial[l + 1]) ** 2
               for l in range(3))
assert np.isclose(cross_section(1.7, trial[:3])[0],
                  4 * np.pi * wave_sum / 1.7**2, rtol=1e-12)


# ---- Boltzmann conductivity and Mott thermopower ----
def conductivity(energy, x, power=0.0, background=0.0):
    """Spectral conductivity; the width varies as energy**power."""
    energy = np.atleast_1d(energy)
    k = np.sqrt(2 * MASS * energy * CHARGE) / HBAR
    velocity = HBAR * k / MASS
    states = MASS * k / (np.pi**2 * HBAR**2)
    local_width = width * (energy / e_fermi) ** power
    phase = np.arctan2(local_width, e_fermi + x - energy)
    section = cross_section(k, [0.0, background, phase])
    tau = 1 / (impurity_density * velocity * section)
    return CHARGE**2 * states * velocity**2 / 3 * tau


def mott(sigma):
    """Thermopower in V/K from the numerical slope of ln(sigma)."""
    step = 1e-3
    slope = np.log(sigma(e_fermi + step) / sigma(e_fermi - step))
    return float(-L * slope[0] / (2 * step))


def numeric_s(x, **options):
    return mott(lambda energy: conductivity(energy, x, **options))


def resonant_s(x):
    return 2 * L * x / (x**2 + width**2)


background_s = -2 * L / e_fermi


def extremum(function, low, high, sign):
    """Position of a maximum (sign +1) or minimum (sign -1)."""
    scale = 1 / abs(function(high))
    found = minimize_scalar(lambda x: -sign * scale * function(x),
                            bounds=(low, high), method="bounded",
                            options={"xatol": 1e-7})
    return found.x


for x in (-3.0, -1.0, -0.2, 0.0, 0.4, 1.0, 3.0):
    assert abs(numeric_s(x) - resonant_s(x) - background_s) < 1e-5 * L
x_max = extremum(numeric_s, 0.2, 3.0, 1)
x_min = extremum(numeric_s, -3.0, -0.2, -1)
assert abs(x_max - width) < 1e-3 and abs(x_min + width) < 1e-3
x_zero = brentq(numeric_s, -0.5, 0.5)
zero_law = (e_fermi - np.sqrt(e_fermi**2 - 4 * width**2)) / 2
assert abs(x_zero - zero_law) < 1e-5
resonant_zero = brentq(lambda x: numeric_s(x) - background_s, -0.5, 0.4)
assert abs(resonant_zero) < 1e-5

rho_unitary = float(1 / conductivity(e_fermi, 0.0)[0])
rho_law = (20 * np.pi * HBAR * impurity_density
           / (electron_density * CHARGE**2 * k_fermi))
assert np.isclose(rho_unitary, rho_law, rtol=1e-10)
free_path = 1 / (impurity_density * cross_section(k_fermi,
                                                  [0, 0, np.pi / 2])[0])

# ---- Thermal transport integrals ----
t = np.linspace(-40, 40, 4001)
thermal_weight = 1 / (4 * np.cosh(t / 2) ** 2)


def thermal_s(sigma_values, kelvin):
    """Thermopower in V/K from the ratio of transport integrals."""
    first = np.sum(t * sigma_values * thermal_weight)
    return -KB * first / np.sum(sigma_values * thermal_weight)


room_s = thermal_s(conductivity(e_fermi + KB * temperature * t, width),
                   temperature)
mott_peak = resonant_s(width) + background_s
assert abs(room_s / mott_peak - 1) < 5e-3   # second order in kB T / D

hot_kt = 0.5 * width                        # strong smearing on purpose
hot_kelvin = hot_kt / KB


def hot_s(x):
    return thermal_s(1 + ((hot_kt * t - x) / width) ** 2, hot_kelvin)


smear = np.pi**2 * hot_kt**2 / 3
for x in (-2.0, 0.3, 1.0):
    hot_law = (2 * np.pi**2 / 3 * KB**2 * hot_kelvin * x
               / (x**2 + width**2 + smear))
    assert np.isclose(hot_s(x), hot_law, rtol=1e-8)
hot_peak = extremum(hot_s, 0.2, 4.0, 1)
assert abs(hot_peak - np.sqrt(width**2 + smear)) < 1e-4
room_peak = np.sqrt(width**2 + np.pi**2 * (KB * temperature) ** 2 / 3)


# ---- Energy-dependent width of a d wave, without its level shift ----
def varying_s(x):
    return numeric_s(x, power=2.5)


vary_max = extremum(varying_s, 0.2, 3.0, 1)
vary_min = extremum(varying_s, -3.0, -0.2, -1)
g = 5 * width / (2 * e_fermi)
assert abs(vary_max - width * (g + np.sqrt(1 + g**2))) < 1e-3
assert abs(vary_min - width * (g - np.sqrt(1 + g**2))) < 1e-3
vary_zero = brentq(varying_s, -0.5, 0.5)

# ---- Constant p-wave phase moves the zero ----
zero_plus = brentq(lambda x: numeric_s(x, background=p_phase), -0.6, 0.6)
zero_minus = brentq(lambda x: numeric_s(x, background=-p_phase), -0.6, 0.6)


# ---- Exchange splitting, all moments aligned: parallel spin currents ----
def split_s(x):
    return mott(lambda energy: (conductivity(energy, x + exchange)
                                + conductivity(energy, x - exchange)) / 2)


for x in (-1.5, 0.3, 1.0):
    split_law = 2 * L * x / (x**2 + width**2 + exchange**2)
    assert abs(split_s(x) - split_law - background_s) < 1e-5 * L
split_peak = extremum(split_s, 0.2, 3.0, 1)
assert abs(split_peak - np.hypot(width, exchange)) < 1e-3


# ---- Phonon scattering without umklapp, in series with impurities ----
def diluted_s(x):
    return mott(lambda energy: 1 / (1 / conductivity(energy, x)
                + rho_phonon * (e_fermi / energy) ** 3))


phonon_s = -3 * L / e_fermi
for x in (-1.0, 0.5, 1.0):
    rho_x = rho_unitary * width**2 / (x**2 + width**2)
    weighted = (rho_x * (resonant_s(x) + background_s)
                + rho_phonon * phonon_s) / (rho_x + rho_phonon)
    assert abs(diluted_s(x) - weighted) < 1e-5 * L
dilute_max = extremum(diluted_s, 0.05, 3.0, 1)
dilute_min = extremum(diluted_s, -3.0, -0.05, -1)

MICRO = 1e6
print(f"lattice constant = {lattice * 1e9:.3f} nm")
print(f"free electrons per atom = {valence}")
print(f"half-width D = {width:.2f} eV")
print(f"impurity concentration = {100 * concentration:.1f} at.%")
print(f"temperature = {temperature:.0f} K")
print(f"Fermi wavenumber = {k_fermi * 1e-9:.2f} 1/nm")
print(f"Fermi energy = {e_fermi:.2f} eV")
print(f"thermal energy kB T = {KB * temperature:.4f} eV")
print(f"L = {L * MICRO:.3f} uV eV/K")
print(f"impurity resistivity at resonance = {rho_unitary * 1e8:.2f} uohm cm")
print(f"impurity mean free path at resonance = {free_path * 1e9:.2f} nm")
print(f"k_F times impurity mean free path = {k_fermi * free_path:.0f}")
print(f"box test, largest phase error = {phase_error:.4f} rad")
print(f"box test, largest filling error per orbital = {filling_error:.4f}")
print("columns: x (eV), delta (rad), N_d, rho_imp (uohm cm),",
      "S_res (uV/K), S (uV/K)")
for x in (-3.0, -1.0, -0.5, 0.0, 0.5, 1.0, 3.0):
    delta = np.arctan2(width, x)
    rho_x = float(1 / conductivity(e_fermi, x)[0])
    print(f"{x:5.1f} {delta:7.4f} {10 * delta / np.pi:6.2f}"
          f" {rho_x * 1e8:6.2f} {resonant_s(x) * MICRO:7.2f}"
          f" {numeric_s(x) * MICRO:7.2f}")
print(f"background S_bg = {background_s * MICRO:.2f} uV/K")
print(f"resonant peak over T = {L / width / temperature * 1e9:.1f} nV/K^2")
print(f"numerical maximum of S at x = {x_max:.3f} eV")
print(f"numerical minimum of S at x = {x_min:.3f} eV")
print(f"zero of S at x = {x_zero:.4f} eV")
print(f"estimate D^2/E_F of that zero = {width**2 / e_fermi:.4f} eV")
print(f"S at x=D, Mott formula = {mott_peak * MICRO:.3f} uV/K")
print(f"S at x=D, thermal integrals = {room_s * MICRO:.3f} uV/K")
print(f"S_res peak position at 300 K = {room_peak:.4f} eV")
print(f"S_res peak position at kB T = {hot_kt:.1f} eV: {hot_peak:.3f} eV")
print(f"width alone varying: maximum at x = {vary_max:.3f} eV,",
      f"S = {varying_s(vary_max) * MICRO:.2f} uV/K")
print(f"width alone varying: minimum at x = {vary_min:.3f} eV,",
      f"S = {varying_s(vary_min) * MICRO:.2f} uV/K")
print(f"width alone varying: zero at x = {vary_zero:.4f} eV")
print(f"p-wave phase +{p_phase:.1f} rad: zero at x = {zero_plus:.4f} eV")
print(f"p-wave phase -{p_phase:.1f} rad: zero at x = {zero_minus:.4f} eV")
print(f"aligned moments, half-splitting {exchange:.1f} eV: maximum at x =",
      f"{split_peak:.3f} eV, S = {split_s(split_peak) * MICRO:.2f} uV/K")
print(f"phonon resistivity (rough) = {rho_phonon * 1e8:.1f} uohm cm")
print(f"phonon-limited S, no umklapp = {phonon_s * MICRO:.2f} uV/K")
print(f"with phonons: S at x=+D = {diluted_s(width) * MICRO:.2f} uV/K")
print(f"with phonons: S at x=-D = {diluted_s(-width) * MICRO:.2f} uV/K")
print(f"with phonons: maximum at x = {dilute_max:.3f} eV,",
      f"S = {diluted_s(dilute_max) * MICRO:.2f} uV/K")
print(f"with phonons: minimum at x = {dilute_min:.3f} eV,",
      f"S = {diluted_s(dilute_min) * MICRO:.2f} uV/K")
print("all good")
```

Output:

```
lattice constant = 0.405 nm
free electrons per atom = 3
half-width D = 1.00 eV
impurity concentration = 1.0 at.%
temperature = 300 K
Fermi wavenumber = 17.49 1/nm
Fermi energy = 11.65 eV
thermal energy kB T = 0.0259 eV
L = 7.329 uV eV/K
impurity resistivity at resonance = 4.92 uohm cm
impurity mean free path at resonance = 8.08 nm
k_F times impurity mean free path = 141
box test, largest phase error = 0.0055 rad
box test, largest filling error per orbital = 0.0037
columns: x (eV), delta (rad), N_d, rho_imp (uohm cm), S_res (uV/K), S (uV/K)
 -3.0  2.8198   8.98   0.49   -4.40   -5.66
 -1.0  2.3562   7.50   2.46   -7.33   -8.59
 -0.5  2.0344   6.48   3.94   -5.86   -7.12
  0.0  1.5708   5.00   4.92    0.00   -1.26
  0.5  1.1071   3.52   3.94    5.86    4.61
  1.0  0.7854   2.50   2.46    7.33    6.07
  3.0  0.3218   1.02   0.49    4.40    3.14
background S_bg = -1.26 uV/K
resonant peak over T = 24.4 nV/K^2
numerical maximum of S at x = 1.000 eV
numerical minimum of S at x = -1.000 eV
zero of S at x = 0.0865 eV
estimate D^2/E_F of that zero = 0.0858 eV
S at x=D, Mott formula = 6.071 uV/K
S at x=D, thermal integrals = 6.061 uV/K
S_res peak position at 300 K = 1.0011 eV
S_res peak position at kB T = 0.5 eV: 1.350 eV
width alone varying: maximum at x = 1.237 eV, S = 7.81 uV/K
width alone varying: minimum at x = -0.808 eV, S = -7.18 uV/K
width alone varying: zero at x = 0.0849 eV
p-wave phase +0.2 rad: zero at x = 0.0074 eV
p-wave phase -0.2 rad: zero at x = 0.1711 eV
aligned moments, half-splitting 0.5 eV: maximum at x = 1.118 eV, S = 5.30 uV/K
phonon resistivity (rough) = 2.7 uohm cm
phonon-limited S, no umklapp = -1.89 uV/K
with phonons: S at x=+D = 1.91 uV/K
with phonons: S at x=-D = -5.08 uV/K
with phonons: maximum at x = 0.710 eV, S = 2.25 uV/K
with phonons: minimum at x = -0.738 eV, S = -5.34 uV/K
all good
```
